# Why impurity resistivity rises linearly in a clean two-dimensional silicon layer: verification in Python

```python
"""
Result under test: for charged impurities in a clean two-dimensional layer,
    rho(T)/rho0 = 1 + C t + D t^(3/2) + O(t^2),   t = T/T_F,
    C = (pi/2) s^3/I0,  D = 3 s^4 K2/I0,  s = x/(1+x),  x = q_TF/(2 k_F),
    I0 = integral_0^(pi/2) [x/(x+sin phi)]^2 sin(phi)^2 dphi.
T_F: Fermi temperature; k_F: Fermi wave vector; q_TF: screening wave vector.
K2 is a pure number from the thermally smeared square-root edge.
Model: Born scattering, static random-phase screening, Boltzmann transport.
Reduced units: energies in E_F, wave vectors in k_F; a = (q/2k_F)^2.
Polarization is in units of the density of states N0 of all flavours.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import expit
from mpmath import zeta


def unit_nodes(n):
    z, w = np.polynomial.legendre.leggauss(n)
    return (z + 1) / 2, w / 2


R_NODE, R_WEIGHT = unit_nodes(160)
A_NODE, A_WEIGHT = unit_nodes(160)
E_NODE, E_WEIGHT = unit_nodes(60)


def thermal_weight(z):
    """Minus the derivative of the Fermi function, argument in kT."""
    e = np.exp(-np.abs(z))
    return e / (1 + e)**2


def smeared_root(xi, cap=np.inf):
    """Thermal average of sqrt(xi - z) over z < xi, with xi - z < cap^2."""
    top = np.minimum(np.sqrt(np.maximum(xi, 0) + 40), cap)
    r = top[:, None] * R_NODE
    return top * ((2 * r**2 * thermal_weight(xi[:, None] - r**2)) @ R_WEIGHT)


def chemical_potential(t):
    return 1 + t * np.log1p(-np.exp(-1 / t))


def pol_thermal(a, t, mu):
    loss = np.sqrt(t / a) * smeared_root((a - mu) / t, np.sqrt(a / t))
    return expit(mu / t) - loss


def pol_kink(a):
    return 1 - np.sqrt(np.maximum(1 - 1 / a, 0))


def pol_flat(a):
    return np.ones_like(a)


def pol_direct(q, t, h):
    """Static polarization summed over momentum from its definition."""
    mu = chemical_potential(t)
    size = q / 2 + np.sqrt(1 + 40 * t)
    p = (np.arange(int(size / h) + 1) + 0.5) * h
    u, s = p[:, None], p[None, :]
    lower = expit((mu - (u - q / 2)**2 - s**2) / t)
    upper = expit((mu - (u + q / 2)**2 - s**2) / t)
    return 4 * h * h * np.sum((lower - upper) / (2 * u * q)) / np.pi


def angular_rate(energy, x, screening):
    """Angular integral of the transport scattering rate."""
    edge = np.arccos(1 / np.sqrt(energy)) if energy > 1 else 0.3
    psi = np.concatenate([edge * A_NODE,
                          edge + (np.pi / 2 - edge) * A_NODE])
    wt = np.concatenate([edge * A_WEIGHT, (np.pi / 2 - edge) * A_WEIGHT])
    a = energy * np.cos(psi)**2
    potential = x / (np.sqrt(a) + x * screening(a))
    return np.sum(wt * np.cos(psi)**2 * potential**2)


def cold_rate(x):
    return quad(lambda p: (x * np.sin(p) / (x + np.sin(p)))**2,
                0, np.pi / 2, epsabs=1e-13)[0]


def resistivity(x, t, screening=None, splitting=0.0):
    """rho(T)/rho0; splitting separates two valley groups, in E_F."""
    mu0 = chemical_potential(t)
    mus = [mu0] if splitting == 0 else [mu0 + splitting / 2,
                                        mu0 - splitting / 2]
    if screening is None:
        def screening(a):
            return sum(pol_thermal(a, t, m) for m in mus) / len(mus)
    conductivity = 0.0
    for mu in mus:
        low = max(-35.0, -mu / t)
        eps = np.concatenate([low * E_NODE, 35 * E_NODE])
        wt = np.concatenate([-low * E_WEIGHT, 35 * E_WEIGHT])
        for z, w in zip(eps, wt):
            energy = mu + t * z
            conductivity += (w * thermal_weight(z) * energy
                             / angular_rate(energy, x, screening))
    return len(mus) / (conductivity * cold_rate(x))


def low_t_slope(change):
    """Limit of change(t)/t when the next terms go as sqrt(t) and t."""
    y = [change(t) / t for t in (4e-3, 1e-3, 2.5e-4)]
    first, second = 2 * y[1] - y[0], 2 * y[2] - y[1]
    return (4 * second - first) / 3, y


# Polarization: momentum sum against the average over Fermi levels.
for q, t, h in ((1.2, 0.1, 0.02), (2.0, 0.1, 0.02), (2.6, 0.1, 0.02)):
    formula = pol_thermal(np.array([q * q / 4]), t, chemical_potential(t))[0]
    assert abs(pol_direct(q, t, h) - formula) < 1e-6
root_constant = float(np.sqrt(np.pi) / 2 * (1 - np.sqrt(2)) * zeta(0.5))
loss_direct = 1 - pol_direct(2.0, 0.02, 0.006)
assert abs(loss_direct / np.sqrt(0.02) - root_constant) < 1e-5

# Pure numbers of the edge: first moment must be pi/4, second gives K2.
edge_first = edge_second = 0.0
for sign in (-1, 1):
    for node, w in zip(35 * E_NODE, 35 * E_WEIGHT):
        z = sign * node
        top = np.sqrt(z + 40)
        g = smeared_root(z - (top * A_NODE)**2)
        edge_first += w * thermal_weight(z) * top * np.sum(A_WEIGHT * g)
        edge_second += w * thermal_weight(z) * top * np.sum(A_WEIGHT * g**2)
assert abs(edge_first - np.pi / 4) < 1e-5


def coefficients(x):
    s, base = x / (1 + x), cold_rate(x)
    return np.pi / 2 * s**3 / base, 3 * s**4 * edge_second / base


# Example: rough values in the regime of a clean silicon quantum well.
mass_ratio, kappa, flavours = 0.2, 12.0, 4
density, impurities = 5e15, 5e13            # per square metre
well = 8e-9                                # metre
mass = mass_ratio * sc.m_e
e2 = sc.e**2 / (4 * np.pi * sc.epsilon_0)   # Gaussian e^2 in joule metre
kf = np.sqrt(4 * np.pi * density / flavours)
fermi = (sc.hbar * kf)**2 / (2 * mass)
tf = fermi / sc.k
qtf = flavours * mass * e2 / (kappa * sc.hbar**2)
x = qtf / (2 * kf)
s = x / (1 + x)
rs = mass * e2 / (kappa * sc.hbar**2 * np.sqrt(np.pi * density))

# Full transport integral against the two predicted coefficients.
extracted = {}
for strength in (1.0, x):
    c, d = coefficients(strength)
    slope, y = low_t_slope(lambda t: resistivity(strength, t) - 1)
    f1, f2 = (y[1] - c) / np.sqrt(1e-3), (y[2] - c) / np.sqrt(2.5e-4)
    extracted[strength] = (slope, 2 * f2 - f1)
    assert abs(slope / c - 1) < 0.005
    assert abs((2 * f2 - f1) / d - 1) < 0.03
c, d = coefficients(x)

# Causes separated: cold kink with hot carriers, smearing alone, no kink.
slope_kink = low_t_slope(lambda t: resistivity(x, t, pol_kink) - 1)[0]
slope_smear = low_t_slope(lambda t: angular_rate(
    1.0, x, lambda a: pol_thermal(a, t, chemical_potential(t)))
    / cold_rate(x) - 1)[0]
assert abs(slope_kink / (c * np.log(2)) - 1) < 0.01
assert abs(slope_smear / (c * np.log(2)) - 1) < 0.01
flat_1 = resistivity(x, 0.02, pol_flat) - 1
flat_2 = resistivity(x, 0.01, pol_flat) - 1
assert abs(flat_1 / flat_2 - 4) < 0.1


# Exchange: the edge singularity selects the interaction at zero transfer.
def exchange_sum(delta, kappa_x, width):
    v_node, v_weight = unit_nodes(400)
    v_max = np.arcsinh(np.pi / width)
    phi = width * np.sinh(v_max * v_node)
    jac = width * np.cosh(v_max * v_node) * v_max * v_weight
    root = np.sqrt(1 - delta)
    u = delta / (1 + root) + 2 * root * np.sin(phi / 2)**2
    top = root * np.sin(phi)
    r = np.sqrt(u[:, None]**2 + (top[:, None] * R_NODE)**2)
    inner = top * ((1 / (r + kappa_x)) @ R_WEIGHT)
    return np.sum(jac * top * inner / u)


delta, kappa_x = 1e-6, 2.0
drop = exchange_sum(0.0, kappa_x, 1e-3) - exchange_sum(delta, kappa_x, 1e-3)
exchange_weight = drop * kappa_x / (np.pi * np.sqrt(delta))
assert abs(exchange_weight - 1) < 0.02
exchange_share = 1 / (flavours * s)


# Absolute rate from the golden rule over the scattering angle.
def golden(theta):
    q = 2 * kf * np.sin(theta / 2)
    w = 2 * np.pi * e2 / (kappa * (q + qtf))
    return w**2 * (1 - np.cos(theta)) / e2**2 * kf**2


rate0 = (impurities * mass / (np.pi * sc.hbar**3) * e2**2 / kf**2
         * quad(golden, 0, np.pi)[0])
rate_short = (16 * np.pi * impurities * sc.hbar * cold_rate(x)
              / (flavours**2 * mass))
assert abs(rate0 / rate_short - 1) < 1e-7
mobility = sc.e / (mass * rate0)
rho0 = 1 / (density * sc.e * mobility)

# Finite thickness: form factor of the lowest state of a hard-wall well.
z = (np.arange(600) + 0.5) / 600
profile = 2 * np.sin(np.pi * z)**2 / 600
form = profile @ np.exp(-2 * kf * well
                        * np.abs(z[:, None] - z[None, :])) @ profile
subband = 3 * (np.pi * sc.hbar / well)**2 / (2 * 0.9 * sc.m_e)

# Longitudinal acoustic (LA) phonons, rough silicon inputs, degenerate
# carriers. Shear waves are left out; their rate can exceed the LA rate.
def_pot, mass_density, sound = 10 * sc.e, 2300.0, 9000.0
b = (np.arange(4000) + 0.5) * 0.01
overlap = (np.sin(b) / b * np.pi**2 / (np.pi**2 - b**2))**2
overlap_integral = 2 * np.sum(overlap) * 0.01 * 2 / well / (2 * np.pi)
assert abs(overlap_integral * well / 1.5 - 1) < 1e-3


def phonon_rate(temp, screened):
    theta = (np.arange(200) + 0.5) * np.pi / 200
    q = 2 * kf * np.sin(theta / 2)
    wave = np.sqrt(q[:, None]**2 + (2 * b / well)**2)
    half = np.minimum(sc.hbar * sound * wave / (2 * sc.k * temp), 300)
    freeze = (half / np.sinh(half))**2 @ overlap / np.sum(overlap)
    if screened:
        freeze = freeze * (q / (q + qtf))**2
    average = np.mean((1 - np.cos(theta)) * freeze)
    classical = (mass * def_pot**2 * sc.k * temp * overlap_integral
                 / (sc.hbar**3 * mass_density * sound**2))
    return classical * average


temps = (1.0, 2.0, 3.0)
full = [resistivity(x, temp / tf) for temp in temps]
assert 1 < full[0] < full[1] < full[2]
split = 0.1e-3 * sc.e / fermi
split_ratio = (resistivity(x, 2 / tf, splitting=split)
               / resistivity(x, 1 / tf, splitting=split))
t2 = 2 / tf
loss_edge = 1 - pol_thermal(np.array([1.0]), t2, chemical_potential(t2))[0]
loss_half = 1 - pol_thermal(np.array([0.25]), t2, chemical_potential(t2))[0]

print(f"input: mass {mass_ratio} m_e, kappa {kappa}, flavours {flavours}")
print(f"input: electron density {density/1e4:.1e} cm^-2")
print(f"input: impurity density {impurities/1e4:.1e} cm^-2")
print(f"Fermi wave vector k_F = {kf*1e-9:.4f} nm^-1")
print(f"Fermi energy = {fermi/sc.e*1e3:.3f} meV; T_F = {tf:.2f} K")
print(f"q_TF = {qtf*1e-9:.4f} nm^-1; x = q_TF/2k_F = {x:.3f}; s = {s:.4f}")
print(f"angular integral I0 = {cold_rate(x):.5f}")
print(f"impurity rate at T=0 = {rate0:.3e} s^-1; tau = {1e12/rate0:.2f} ps")
print(f"mobility at T=0 = {mobility*1e4:.3e} cm^2/Vs")
print(f"sheet resistance rho0 = {rho0:.2f} ohm per square")
print(f"square-root constant at 2k_F = {root_constant:.5f}")
print(f"same, from momentum sum at t=0.02 = {loss_direct/np.sqrt(.02):.5f}")
print(f"screening loss 1-Pi/N0 at 2 K, q=2k_F: {loss_edge:.4f}")
print(f"screening loss 1-Pi/N0 at 2 K, q=k_F: {loss_half:.1e}")
print(f"edge first moment = {edge_first:.6f}; pi/4 = {np.pi/4:.6f}")
print(f"edge second moment K2 = {edge_second:.5f}")
print(f"contact-limit D/s^2 = 12 K2/pi = {12*edge_second/np.pi:.4f}")
for strength, (slope, three_half) in extracted.items():
    cc, dd = coefficients(strength)
    print(f"x={strength:.3f}: C formula {cc:.4f}, transport {slope:.4f}")
    print(f"x={strength:.3f}: D formula {dd:.4f}, transport {three_half:.4f}")
print(f"contact estimate 2s = {2*s:.4f}")
print(f"slope, cold kink and hot carriers = {slope_kink:.4f}")
print(f"slope, smeared screening at fixed energy = {slope_smear:.4f}")
print(f"C ln2 = {c*np.log(2):.4f}")
print(f"no kink: change at t=0.02 {flat_1:.3e}, at t=0.01 {flat_2:.3e}")
for temp, value in zip(temps, full):
    t = temp / tf
    print(f"T={temp:.0f} K: t={t:.4f}, full rho/rho0={value:.5f}, "
          f"rho={rho0*value:.2f} ohm per square")
    print(f"  1+Ct={1+c*t:.5f}, with D term={1+c*t+d*t**1.5:.5f}, "
          f"(rho/rho0-1)/t={(value-1)/t:.3f}")
print(f"collision temperature hbar/(k tau) = {sc.hbar*rate0/sc.k:.3f} K")
print(f"interaction parameter r_s = {rs:.2f}")
print(f"Born parameter pi N0 W(2k_F)/g = {np.pi*s/flavours:.3f}")
print(f"exchange edge weight / W(0), test = {exchange_weight:.4f}")
print(f"exchange share of linear term, estimate = {exchange_share:.3f}")
print(f"C less first-order exchange, estimate = {c*(1-exchange_share):.3f}")
print(f"well width {well*1e9:.0f} nm: form factor at 2k_F = {form:.4f}")
print(f"2s with that form factor = {2*x*form/(1+x*form):.4f}")
print(f"subband spacing (0.9 m_e) = {subband/sc.e*1e3:.1f} meV")
print(f"rho(2 K)/rho(1 K), no valley splitting = {full[1]/full[0]:.5f}")
print(f"rho(2 K)/rho(1 K), splitting 0.1 meV = {split_ratio:.5f}")
print("LA (longitudinal) phonons only: 10 eV, 2300 kg/m^3, 9000 m/s (rough)")
print(f"impurity linear rate C t/tau at 2 K = {c*t2*rate0:.2e} s^-1")
print(f"LA phonon rate at 2 K, unscreened = {phonon_rate(2, False):.2e} s^-1")
print(f"LA phonon rate at 2 K, screened = {phonon_rate(2, True):.2e} s^-1")
print("every check passed")
```

Printed output:

```
input: mass 0.2 m_e, kappa 12.0, flavours 4
input: electron density 5.0e+11 cm^-2
input: impurity density 5.0e+09 cm^-2
Fermi wave vector k_F = 0.1253 nm^-1
Fermi energy = 2.992 meV; T_F = 34.72 K
q_TF = 1.2598 nm^-1; x = q_TF/2k_F = 5.026; s = 0.8341
angular integral I0 = 0.57641
impurity rate at T=0 = 5.241e+10 s^-1; tau = 19.08 ps
mobility at T=0 = 1.678e+05 cm^2/Vs
sheet resistance rho0 = 74.39 ohm per square
square-root constant at 2k_F = 0.53608
same, from momentum sum at t=0.02 = 0.53608
screening loss 1-Pi/N0 at 2 K, q=2k_F: 0.1287
screening loss 1-Pi/N0 at 2 K, q=k_F: 9.4e-07
edge first moment = 0.785398; pi/4 = 0.785398
edge second moment K2 = 0.69272
contact-limit D/s^2 = 12 K2/pi = 2.6460
x=1.000: C formula 0.8269, transport 0.8268
x=1.000: D formula 0.5470, transport 0.5477
x=5.026: C formula 1.5811, transport 1.5809
x=5.026: D formula 1.7447, transport 1.7484
contact estimate 2s = 1.6681
slope, cold kink and hot carriers = 1.0957
slope, smeared screening at fixed energy = 1.0960
C ln2 = 1.0960
no kink: change at t=0.02 -1.461e-04, at t=0.01 -3.653e-05
T=1 K: t=0.0288, full rho/rho0=1.05318, rho=78.35 ohm per square
  1+Ct=1.04553, with D term=1.05406, (rho/rho0-1)/t=1.847
T=2 K: t=0.0576, full rho/rho0=1.11137, rho=82.68 ohm per square
  1+Ct=1.09107, with D term=1.11518, (rho/rho0-1)/t=1.934
T=3 K: t=0.0864, full rho/rho0=1.17272, rho=87.24 ohm per square
  1+Ct=1.13660, with D term=1.18090, (rho/rho0-1)/t=1.999
collision temperature hbar/(k tau) = 0.400 K
interaction parameter r_s = 2.51
Born parameter pi N0 W(2k_F)/g = 0.655
exchange edge weight / W(0), test = 0.9988
exchange share of linear term, estimate = 0.300
C less first-order exchange, estimate = 1.107
well width 8 nm: form factor at 2k_F = 0.6889
2s with that form factor = 1.5518
subband spacing (0.9 m_e) = 19.6 meV
rho(2 K)/rho(1 K), no valley splitting = 1.05525
rho(2 K)/rho(1 K), splitting 0.1 meV = 1.05374
LA (longitudinal) phonons only: 10 eV, 2300 kg/m^3, 9000 m/s (rough)
impurity linear rate C t/tau at 2 K = 4.77e+09 s^-1
LA phonon rate at 2 K, unscreened = 1.35e+08 s^-1
LA phonon rate at 2 K, screened = 1.71e+06 s^-1
every check passed
```
